# Correcting the Hall density of a thin GaAs film for surface depletion

## The problem

An n-type GaAs film of thickness $t=200$ nm was grown with the donor flux set for $1.0\times10^{17}\ \mathrm{cm^{-3}}$. A current $I=0.1$ mA flows along the film, a field $B=0.5$ T stands perpendicular to it, and the Hall voltage is $30.61$ mV in magnitude. The temperature is 300 K and the film is in the dark. At the free surface the bands bend up by $V_s=0.70$ V, measured as the drop in electrostatic potential from the neutral film to the surface. What is the donor density $N$, and what fraction of the donors' electrons does the Hall measurement miss?

Take uniform doping, no acceptors in the film, full ionization, one mobility for all electrons, a Hall factor of 1 and no electric field through the back face. The relative permittivity is 12.9, so $\varepsilon=1.1422\times10^{-10}$ F/m. The Hall voltage is a constructed reading, calculated from a model film, not a laboratory result.

## A tempting solution

The Hall voltage gives the number of mobile electrons per area,

$$n_s=\frac{IB}{q|V_H|}=\frac{(1.0\times10^{-4})(0.5)}{(1.602\times10^{-19})(0.03061)}=1.020\times10^{16}\ \mathrm{m^{-2}},$$

or $1.020\times10^{12}\ \mathrm{cm^{-2}}$. Division by the thickness gives

$$N_H=\frac{n_s}{t}=5.10\times10^{16}\ \mathrm{cm^{-3}}.$$

One might stop here and conclude that half the donors are inactive. A more careful solver remembers that the surface repels electrons from a layer of width

$$W(N)=\sqrt{\frac{2\varepsilon V_e}{qN}},\qquad V_e=V_s-\frac{kT}{q},$$

a formula derived below. With $N_H$ inserted, the width is $137.3$ nm. The electrons then occupy only $200-137.3=62.7$ nm, and

$$N=\frac{n_s}{62.7\ \mathrm{nm}}=1.63\times10^{17}\ \mathrm{cm^{-3}}.$$

The film now seems to be overdoped by 63 % relative to the setting.

## Where it fails

The second answer contradicts itself. Since $W\propto N^{-1/2}$, a film with $1.63\times10^{17}$ donors per cubic centimetre has a depleted layer of

$$137.3\ \mathrm{nm}\times\sqrt{\frac{5.10}{16.3}}\approx 77\ \mathrm{nm},$$

not 137 nm. Its remaining 123 nm would hold about $2.0\times10^{12}$ electrons per square centimetre, twice the measured number.

The fault is the density placed in $W$. The charge that bends the bands belongs to the ionized donors, so $W$ requires the donor density $N$. The quantity $N_H$ is an electron count spread over a thickness that the electrons do not fill. It is too small, it makes $W$ too large, and the correction overshoots. The unknown $N$ stands both in the conducting thickness and in the density, and the two must be found together.

## What the Hall voltage counts

Let the film lie in the $xy$ plane with $\mathbf B$ along $z$. An electron drifts with velocity

$$\mathbf v=-\mu(\mathbf E+\mathbf v\times\mathbf B),$$

where $\mu>0$ is the mobility. The cross product has components $(v_yB,\,-v_xB)$, hence

$$v_x=-\mu(E_x+v_yB),\qquad v_y=-\mu(E_y-v_xB).$$

The in-plane field is the same at every depth, so with one mobility all electrons share one drift velocity, whatever their distribution in depth. No net current flows across the bar, which requires $v_y=0$ and therefore $E_y=v_xB$. The current per unit width is $J_x=-qn_sv_x$. Eliminating $v_x$ gives

$$E_y=-\frac{J_xB}{qn_s}.$$

For a bar of width $w$ we have $I=J_xw$ and $|V_H|=|E_y|w$, so $|V_H|=IB/(qn_s)$. The first line of the tempting solution is therefore sound. The thickness enters when the sheet density is turned into a volume density, and that is where the depleted layer matters.

The mobility escapes the difficulty. With $v_y=0$, $v_x=-\mu E_x$, and the sheet resistance is

$$R_s=\frac{E_x}{J_x}=\frac{1}{qn_s\mu}.$$

The ratio $|E_y|/(BE_x)$ equals $\mu$, with neither $t$ nor $W$ in it. For an assumed mobility of $4500\ \mathrm{cm^2/Vs}$ this film has $R_s=1360$ ohm per square. The Hall and resistance readings together return $4500\ \mathrm{cm^2/Vs}$ without any depletion correction.

## How many electrons the surface removes

Let $x$ now measure depth below the surface, and let $\psi(x)$ be the potential relative to the neutral film, so that $\psi(0)=-V_s$. Suppose first that no electrons remain for $x<W$ and that the film is neutral beyond. Poisson's equation in the layer is

$$\varepsilon\psi''=-qN.$$

With $\psi'(W)=0$ and $\psi(W)=0$, two integrations give

$$\psi'=\frac{qN}{\varepsilon}(W-x),\qquad \psi=-\frac{qN}{2\varepsilon}(W-x)^2.$$

At $x=0$ this reads $V_s=qNW^2/(2\varepsilon)$, which has the stated form of $W$ but with $V_s$ in place of $V_e$.

The edge of the layer is not sharp, because thermal energy lets electrons reach into it. In Boltzmann statistics their density is $n=Ne^{\psi/V_T}$ with $V_T=kT/q=25.85$ mV, and

$$\varepsilon\psi''=-qN\left(1-e^{\psi/V_T}\right).$$

Multiply by $\psi'$. Both sides become derivatives:

$$\frac{\varepsilon}{2}\frac{d}{dx}(\psi')^2=-qN\frac{d}{dx}\left(\psi-V_Te^{\psi/V_T}\right).$$

Integrate from the surface to a depth where $\psi$ and $\psi'$ have died out. The bracket on the right is $-V_T$ there and $-V_s-V_Te^{-V_s/V_T}$ at the surface. Writing $E_s=\psi'(0)$ for the magnitude of the surface field,

$$-\frac{\varepsilon}{2}E_s^2=-qN\left(V_s-V_T+V_Te^{-V_s/V_T}\right).$$

Here $V_s/V_T\approx27$, so the exponential can be dropped, leaving

$$E_s^2=\frac{2qN}{\varepsilon}(V_s-V_T)=\frac{2qNV_e}{\varepsilon}.$$

The missing electrons follow from one direct integration of Poisson's equation over the film. Since $\psi'(t)=0$,

$$-\varepsilon E_s=-q\int_0^t(N-n)\,dx .$$

The missing sheet density is thus

$$\int_0^t(N-n)\,dx=\frac{\varepsilon E_s}{q}=\sqrt{\frac{2\varepsilon NV_e}{q}}=NW.$$

The blurred edge contains the same number of electrons as a sharp edge at $W$, provided that $V_s$ is reduced by $kT/q$. In this model the absent electrons sit in surface states, whose negative charge balances the bare donors. The donors themselves are present and active.

## The right solution

The mobile electrons number

$$n_s=N(t-W)=Nt-b\sqrt N,\qquad b=\sqrt{\frac{2\varepsilon V_e}{q}},$$

because $W=b/\sqrt N$. With $s=\sqrt N$ this is a quadratic equation,

$$ts^2-bs-n_s=0.$$

The product of its roots is $-n_s/t<0$, so one root is positive and the other negative. A square root of a density must be positive, which selects

$$\boxed{N=\left[\frac{b+\sqrt{b^2+4tn_s}}{2t}\right]^2}$$

For the film, $V_e=0.700-0.026=0.674$ V and $b=3.100\times10^{4}\ \mathrm{m^{-1/2}}$. Under the root stand

$$b^2=9.61\times10^{8}\ \mathrm{m^{-1}},\qquad 4tn_s=8.157\times10^{9}\ \mathrm{m^{-1}},$$

with sum $9.118\times10^{9}\ \mathrm{m^{-1}}$ and square root $9.549\times10^{4}\ \mathrm{m^{-1/2}}$. Therefore

$$\sqrt N=\frac{(3.100+9.549)\times10^{4}}{4.00\times10^{-7}}=3.162\times10^{11}\ \mathrm{m^{-3/2}},$$

$$N=1.00\times10^{23}\ \mathrm{m^{-3}}=1.00\times10^{17}\ \mathrm{cm^{-3}}.$$

The film received the intended doping. Its depleted width is $W=b/\sqrt N=98.0$ nm, and the conducting thickness is 102.0 nm. Of the $2.00\times10^{12}$ donor electrons per square centimetre, $0.98\times10^{12}$ are absent from the Hall count. The missing fraction is

$$\frac Wt=\frac{98.0}{200}=49\ \%.$$

Without depletion the same current and field would give a Hall voltage of 15.60 mV. The measured voltage is nearly double because half as many electrons must carry the current at twice the drift speed.

The width formula assumed that the potential dies out before the back face. The length on which a small disturbance decays is the Debye length $\sqrt{\varepsilon V_T/(qN)}=13.6$ nm, and the conducting part is 7.5 such lengths thick. A finite-difference solution of the Boltzmann–Poisson equation for $N=10^{17}\ \mathrm{cm^{-3}}$, on a 0.1 nm mesh, gives $n_s=1.0196\times10^{12}\ \mathrm{cm^{-2}}$, equal to the formula's value to the digits shown. Going from a 0.2 nm to a 0.1 nm mesh shifts it by about $10^{-5}$ %.

## Thick films, thin films and repeated guesses

The missing fraction $W/t=b/(t\sqrt N)$ depends on thickness, doping and barrier, so "one half" belongs to this film. Dividing $n_s=Nt-b\sqrt N$ by $t$ gives

$$N=N_H+\frac{b\sqrt N}{t}.$$

When $W\ll t$, the last term is small and $N$ may be replaced by $N_H$ inside it. The leading correction is then $N\approx N_H[1+W(N_H)/t]$.

In the opposite limit, $n_s\to0$, the boxed formula tends to $N=b^2/t^2$. For a 200 nm film with this barrier that is

$$\frac{9.61\times10^{8}}{(2.00\times10^{-7})^2}=2.4\times10^{22}\ \mathrm{m^{-3}}=2.4\times10^{16}\ \mathrm{cm^{-3}}.$$

A film with fewer donors than this hardly conducts, and a vanishing electron count does not show that donors are absent. For donor densities well below the threshold the electron count is almost zero, and the formula returns about $2.4\times10^{16}\ \mathrm{cm^{-3}}$ whatever the actual doping. With no field at the back face, such a reading gives only an upper bound on the doping; depletion from the substrate would raise that bound. A film also empties if it is thinned at fixed doping. For $10^{17}\ \mathrm{cm^{-3}}$ and a thickness of 80 nm, less than $W$, the numerical Poisson solution leaves about 0.001 % of the donors' electrons in the film.

The tempting correction can be rescued by repetition. Define $g(N)=n_s/[t-W(N)]$ and feed each result back in. From $W\propto N^{-1/2}$ we have $W'=-W/(2N)$, so

$$g'(N)=\frac{n_sW'}{(t-W)^2}=-\frac{n_sW}{2N(t-W)^2}=-\frac{W}{2(t-W)},$$

where the last step uses $n_s=N(t-W)$ at the solution. For this film

$$g'=-\frac{98.0}{2\times102.0}=-0.48.$$

The negative sign makes successive estimates fall on alternate sides of the answer, and near the answer each error is about half the one before. Starting from $5.10\times10^{16}$, the sequence runs $1.63\times10^{17}$, $8.28\times10^{16}$ and onward, and comes within 1 % of the answer after seven passes. Convergence near the solution requires $|g'|<1$, that is, $W<2t/3$. For a more strongly depleted film the repetition moves away from the answer, while the quadratic still gives it as long as the conducting part is a few Debye lengths thick. For a 200 nm film with this barrier it overestimates $N$ by 0.06 % at $W=0.8\,t$, by 0.6 % at $W=0.9\,t$ and by about 5 % at $W=t$. The starting value sets a tighter limit: if $W$ exceeds $0.618\,t$, then $W(N_H)$ is larger than $t$, and a start from $N_H$ gives a negative thickness on the first pass.

## How well the answer is known

Differentiate $n_s=Nt-b\sqrt N$, letting all quantities vary:

$$dn_s=\left(t-\frac{b}{2\sqrt N}\right)dN+N\,dt-\sqrt N\,db.$$

Here $b/(2\sqrt N)=W/2$. Since $b\propto\sqrt{V_e}$, we also have $\sqrt N\,db=NW\,dV_e/(2V_e)$. Solving for $dN$, dividing by $N$, and using $dn_s/N=(t-W)\,dn_s/n_s$ gives

$$\frac{dN}{N}=\frac{1}{t-W/2}\left[(t-W)\frac{dn_s}{n_s}+\frac{W}{2V_e}dV_e-dt\right].$$

With $t-W/2=151.0$ nm, and the other two inputs held fixed in each case, this linear estimate gives:

- a reading of $n_s$ that is 1 % higher raises $N$ by 0.68 %;
- a barrier 0.1 V higher raises $N$ by 4.8 %;
- a thickness 5 nm larger lowers $N$ by 3.3 %.

The first figure is below 1 % because additional donors also shrink the depleted layer, so $n_s$ grows faster in proportion than $N$. The second shows that a rough barrier is good enough for a useful correction. At the same Hall reading, the boxed formula gives $9.5\times10^{16}\ \mathrm{cm^{-3}}$ for 0.6 V and $1.05\times10^{17}\ \mathrm{cm^{-3}}$ for 0.8 V.

The word "barrier" needs care. If 0.7 eV is the height of the conduction-band edge above the Fermi level at the surface, the bending is smaller by the value of that height in the neutral film. For a parabolic band with an effective mass of 0.067 electron masses and Fermi–Dirac statistics, the band edge lies 36 meV above the Fermi level there; a rough allowance for the nonparabolicity of the GaAs band adds about 2 meV. At $N=10^{17}\ \mathrm{cm^{-3}}$ the width formula, with its Boltzmann term $kT/q$ kept, then gives 95.4 nm and a missing fraction of 47.7 %.

## The model beside a real film

The permittivity and mass are rough values for GaAs, the mobility is a plausible round number, and a barrier near 0.7 V is a rough figure for a free GaAs surface. Three assumptions deserve particular suspicion: a film without acceptors, a Hall factor of 1 and a back face without field.

If the film also contains ionized shallow acceptors, the electron density in its neutral part and the charge in its depleted layer are both set by the donor density minus the acceptor density. The boxed formula then returns this difference. A film with $1.2\times10^{17}$ donors and $2\times10^{16}$ acceptors per cubic centimetre would give the same Hall reading as the film above.

The Hall factor $r$ arises because electrons of different energy scatter at different rates. At low magnetic field the apparent count is $n_s/r$. If $r=1.1$, an assumed size, and the solver ignores it, a film with $10^{17}$ donors per cubic centimetre is reported as $9.4\times10^{16}\ \mathrm{cm^{-3}}$, 6 % low.

A semi-insulating substrate also takes electrons from the film. Suppose that it contains $N_A=10^{15}\ \mathrm{cm^{-3}}$ net shallow acceptors and $10^{16}\ \mathrm{cm^{-3}}$ deep donors, which hold its Fermi level deep in the gap. Near the film the deep donors fill with electrons and become neutral, leaving the negative acceptors uncovered to a depth $W_s$. Let the film lose a width $W_i$. Charge balance and the total potential step $V_i$ give

$$NW_i=N_AW_s,$$

$$V_i=\frac{q}{2\varepsilon}\left(NW_i^2+N_AW_s^2\right)=\frac{qNW_i^2}{2\varepsilon}\left(1+\frac N{N_A}\right).$$

Solving for the width,

$$W_i=\sqrt{\frac{2\varepsilon V_iN_A}{qN(N+N_A)}}.$$

For an assumed step of 0.65 V this is 9.6 nm. It is shorter than the Debye length, so it cannot be a sharp empty layer and serves as an electron count divided by $N$. A finite-difference Poisson solution for film and substrate together, including the deep donors and the electrons that spill into the substrate, gives a net loss equivalent to 9.1 nm: the film gives up 13.9 nm worth of electrons, and 4.8 nm worth remain free just inside the substrate, where they are counted as conducting with the film's mobility. The missing fraction rises from 49 % to 54 %. Corrected for the surface alone, the film would be reported as $9.4\times10^{16}\ \mathrm{cm^{-3}}$, again 6 % low. The Hall factor and the substrate act in the same direction. Together they would give $8.8\times10^{16}\ \mathrm{cm^{-3}}$, 12 % low, so agreement with the intended doping to better than about ten per cent should not be claimed from this correction alone. A higher acceptor density in the substrate makes the error larger, as the formula for $W_i$ shows.

Two other effects are smaller for these numbers. Replacing Boltzmann by Fermi–Dirac statistics in the Poisson solution changes the inferred doping by 0.05 %. Suppose next that the mobility varies with depth. Let the subscripts $x$ and $y$ again denote the in-plane directions along and across the bar, while the integration variable $x$ remains the depth. The drift equations to first order in $B$, with no net current across the bar, then give

$$J_x=qE_x\int n\mu\,dx,\qquad 0=E_y\int n\mu\,dx+BE_x\int n\mu^2\,dx.$$

Eliminating $E_x$ and comparing with $E_y=-J_xB/(qn_s)$ shows that the apparent count is

$$\frac{\left(\int n\mu\,dx\right)^2}{\int n\mu^2\,dx}\le\int n\,dx,$$

where the inequality is that of Cauchy and Schwarz for $\sqrt n$ and $\sqrt n\,\mu$. A mobility that falls linearly with $n/N$, by up to 30 % where the electrons vanish, lowers the count by 0.3 %.

Full ionization in the neutral part rests on the donors being metallic, with no separate bound level to hold electrons. The Mott estimate $(0.26/a)^3$, with $a$ the Bohr radius scaled by permittivity and mass, puts the onset of metallic donors near $1.7\times10^{16}\ \mathrm{cm^{-3}}$, six times below the doping. The surface field $qNW/\varepsilon$ is 0.14 MV/cm, below a rough breakdown field of some 0.5 MV/cm.
